\section*{Quarter-wave antireflection layers, one problem at a time}

A plane wave of frequency $f$ and vacuum wavelength $\lambda_0=c/f$ falls at normal incidence from a medium of refractive index $n_0$ on a stack of flat layers. Behind the stack lies a substrate of index $n_s$ that fills the remaining half-space, so no wave returns from it. All media are uniform, isotropic, non-magnetic and free of loss, and all indices are real and positive.

The $z$ axis points into the substrate, and the time factor is $e^{-i\omega t}$ with $\omega=2\pi f$. The electric field $E$ points along $x$ and the magnetic field $H$ along $y$. With the scaled field $h=\mu_0 c H$, a wave in a medium of index $n$ obeys $h=nE$ if it travels towards $+z$ and $h=-nE$ if it travels towards $-z$. The ratio $Y=h/E$ of the total fields in a plane is called the admittance of that plane, in units of the vacuum admittance. Both $E$ and $h$ are tangential to the interfaces, so both are continuous there, and so is $Y$.

\subsection*{Problem 1. Reflectance from admittance}

The front plane of a stack has admittance $Y$. Find the reflectance $R$ and the condition for $R=0$.

\textbf{Solution.} Let the incident electric field at the front plane be 1 and the reflected one $r$. The total fields are $E=1+r$ and $h=n_0(1-r)$. Setting $h=YE$ and solving for $r$ gives
\begin{equation}
r=\frac{n_0-Y}{n_0+Y},\qquad R=|r|^2 .
\label{eq:r}
\end{equation}
The incident and reflected waves travel in the same medium, so $|r|^2$ is also the ratio of their power fluxes. The reflectance vanishes if and only if $Y=n_0$. An antireflection design therefore has one task: to make the front plane present the admittance of the incident medium.

For the bare substrate the wave behind the surface travels towards $+z$, so $Y=n_s$ and
\begin{equation}
R_b=\left(\frac{n_0-n_s}{n_0+n_s}\right)^2 .
\label{eq:bare}
\end{equation}

\subsection*{Problem 2. Carrying the admittance through a layer}

A layer of index $n$ and thickness $d$ has admittance $Y_b$ at its back plane. Find the admittance $Y$ at its front plane.

\textbf{Solution.} Define the phase thickness
\begin{equation}
\delta=\frac{2\pi n d}{\lambda_0}=\frac{2\pi n f d}{c}.
\label{eq:delta}
\end{equation}
Let $A$ and $B$ be the amplitudes of the forward and backward waves at the front plane. At the back plane they have become $Ae^{i\delta}$ and $Be^{-i\delta}$, so the fields there are
\begin{equation}
E_b=Ae^{i\delta}+Be^{-i\delta},\qquad h_b=n\left(Ae^{i\delta}-Be^{-i\delta}\right).
\end{equation}
Hence $A=\tfrac12 e^{-i\delta}(E_b+h_b/n)$ and $B=\tfrac12 e^{i\delta}(E_b-h_b/n)$. Inserting these in the front fields $E=A+B$ and $h=n(A-B)$ yields
\begin{equation}
\begin{pmatrix}E\\ h\end{pmatrix}=
\begin{pmatrix}\cos\delta & -\dfrac{i}{n}\sin\delta\\ -i\,n\sin\delta & \cos\delta\end{pmatrix}
\begin{pmatrix}E_b\\ h_b\end{pmatrix}.
\label{eq:matrix}
\end{equation}
Dividing the second row by the first, with $h_b=Y_bE_b$, gives
\begin{equation}
Y=n\,\frac{Y_b\cos\delta-i\,n\sin\delta}{n\cos\delta-i\,Y_b\sin\delta}.
\label{eq:Y}
\end{equation}
For real positive $Y_b$ the denominator is never zero, because $\cos\delta$ and $\sin\delta$ do not vanish together.

\subsection*{Problem 3. Quarter-wave and half-wave layers}

Evaluate the front admittance for optical thicknesses $nd=\lambda_0/4$ and $nd=\lambda_0/2$.

\textbf{Solution.} For the quarter-wave layer $\delta=\pi/2$, so $\cos\delta=0$ and $\sin\delta=1$. Equation \eqref{eq:Y} becomes
\begin{equation}
Y=\frac{n^2}{Y_b}\qquad (nd=\lambda_0/4).
\label{eq:quarter}
\end{equation}
The layer inverts the admittance behind it and multiplies the inverse by $n^2$. A high admittance at the back thus appears as a low one at the front.

For the half-wave layer $\delta=\pi$, so $\cos\delta=-1$ and $\sin\delta=0$. Then
\begin{equation}
Y=Y_b\qquad (nd=\lambda_0/2).
\label{eq:half}
\end{equation}
At this wavelength the reflectance is the same as if the layer were absent, whatever its index.

\subsection*{Problem 4. One layer: when does the reflectance vanish?}

A single layer of index $n_1$ lies on the substrate, and $n_s\neq n_0$. Find $R$ for any phase thickness $\delta$, and all combinations of $n_1$ and $\delta$ that give $R=0$.

\textbf{Solution.} Put $n=n_1$ and $Y_b=n_s$ in \eqref{eq:Y} and insert the result in \eqref{eq:r}. After multiplication by the common denominator,
\begin{equation}
r=\frac{n_1(n_0-n_s)\cos\delta-i\,(n_0n_s-n_1^2)\sin\delta}{n_1(n_0+n_s)\cos\delta-i\,(n_0n_s+n_1^2)\sin\delta}.
\end{equation}
The squared modulus is
\begin{equation}
R=\frac{n_1^2(n_0-n_s)^2\cos^2\delta+(n_0n_s-n_1^2)^2\sin^2\delta}{n_1^2(n_0+n_s)^2\cos^2\delta+(n_0n_s+n_1^2)^2\sin^2\delta}.
\label{eq:R1}
\end{equation}
The numerator is a sum of two squares, so both must vanish. Since $n_s\neq n_0$, the first requires $\cos\delta=0$: the optical thickness is an odd multiple of $\lambda_0/4$. Then $\sin^2\delta=1$, and the reflectance is
\begin{equation}
R_q=\left(\frac{n_0n_s-n_1^2}{n_0n_s+n_1^2}\right)^2 .
\label{eq:Rq}
\end{equation}
It vanishes if and only if
\begin{equation}
n_1=\sqrt{n_0n_s}.
\label{eq:cond1}
\end{equation}
A zero thus needs the right thickness and the right index. If the index is wrong, no choice of thickness brings $R$ to zero.

\subsection*{Problem 5. Two quarter-wave layers}

An outer layer of index $n_1$ faces the incident medium, and an inner layer of index $n_2$ touches the substrate. Both are quarter-wave layers at the design wavelength. Find the condition for $R=0$. What happens if two layers that meet it are deposited in the wrong order?

\textbf{Solution.} Apply \eqref{eq:quarter} twice, starting from the substrate. The inner layer turns $n_s$ into $n_2^2/n_s$, and the outer layer turns this into
\begin{equation}
Y=\frac{n_1^2}{n_2^2/n_s}=\frac{n_1^2\,n_s}{n_2^2}.
\end{equation}
With \eqref{eq:r} the reflectance is
\begin{equation}
R_{qq}=\left(\frac{n_0n_2^2-n_1^2n_s}{n_0n_2^2+n_1^2n_s}\right)^2,
\label{eq:Rqq}
\end{equation}
and it vanishes if and only if
\begin{equation}
\frac{n_2}{n_1}=\sqrt{\frac{n_s}{n_0}}.
\label{eq:cond2}
\end{equation}
One layer demands a particular index, whereas the pair demands a particular ratio. If one index is fixed by the material at hand, the other can be chosen to fit. For $n_s>n_0$ the inner layer has the higher index.

In the wrong order, $n_1$ and $n_2$ trade places, and the admittance becomes $n_2^2n_s/n_1^2=n_s^2/n_0$. The reflectance is then
\begin{equation}
R_{w}=\left(\frac{n_s^2-n_0^2}{n_s^2+n_0^2}\right)^2
=R_b\left[\frac{(n_s+n_0)^2}{n_s^2+n_0^2}\right]^2 .
\label{eq:wrong}
\end{equation}
The bracket exceeds 1, so the reversed pair reflects more than the bare substrate.

\subsection*{Problem 6. A polyethylene film on silicon at 2 THz}

A polyethylene film is to reduce the reflection at the front face of silicon at $f_0=2$ THz, with vacuum outside ($n_0=1$). Find the film thickness, the reflectance with and without the film, and the frequency band in which $R$ stays below $R_*=0.1$.

\textbf{Solution.} \emph{Inputs.} The film is a model layer with an assumed index $n_1=1.5$. Both media are treated as loss-free and without dispersion, and the silicon as free of mobile carriers. The wavenumber $f_0/c=66.7$ cm$^{-1}$ lies below the compiled transverse optical phonon value of 517 cm$^{-1}$ (Ioffe Institute), so the static dielectric constant is adopted. Its compiled value is 11.7 at 300 K (Ioffe Institute), which gives $n_s=\sqrt{11.7}=3.42$.

\emph{Thickness.} The quarter-wave condition gives
\begin{equation}
d_1=\frac{c}{4n_1f_0}=25.0\ \mu\mathrm{m}.
\end{equation}

\emph{Reflectance.} Equation \eqref{eq:bare} gives $R_b=0.300$ for the bare face, and \eqref{eq:Rq} gives $R_q=0.0426$ with the film. Without loss, the power fraction entering the silicon is $1-R$, so it rises from 0.700 to 0.957. The index required by \eqref{eq:cond1} is 1.85. The model film falls short of it, and this is why a reflection remains.

\emph{Band.} Divide the numerator and denominator of \eqref{eq:R1} by $\cos^2\delta$ and write $t=\tan^2\delta$. The result is a weighted mean of the two reflectances just found:
\begin{equation}
R=\frac{w_bR_b+w_qR_q}{w_b+w_q},\qquad
w_b=n_1^2(n_0+n_s)^2,\quad w_q=(n_0n_s+n_1^2)^2\,t .
\end{equation}
As $t$ grows from zero, $R$ falls steadily from $R_b$ towards $R_q$. Since $R_*$ lies between them, it is reached at one value of $t$, and the corresponding phase thickness $\delta_*$ between $0$ and $\pi/2$ obeys
\begin{equation}
\tan^2\delta_*=\frac{n_1^2(n_0+n_s)^2\,(R_b-R_*)}{(n_0n_s+n_1^2)^2\,(R_*-R_q)} .
\label{eq:band}
\end{equation}
Here $\delta_*=1.14$ rad. By \eqref{eq:delta}, $\delta=\pi f/(2f_0)$, so the lower band edge is $2f_0\delta_*/\pi=1.45$ THz. Because $\tan^2\delta$ is symmetric about $\pi/2$, the upper edge is $2f_0$ minus this value, or 2.55 THz.

At $2f_0=4$ THz the same film is a half-wave layer. By \eqref{eq:half} the model's reflectance there is back at $R_b$.

\subsection*{Problem 7. Removing the remaining reflection}

Keep the film of Problem 6 as the outer layer and insert a second loss-free quarter-wave layer between it and the silicon. Specify the inner layer for $R=0$ at 2 THz. What reflectance results if its index is 10\% too high while its optical thickness is correct?

\textbf{Solution.} The outer index is fixed, so \eqref{eq:cond2} determines the inner one:
\begin{equation}
n_2=n_1\sqrt{\frac{n_s}{n_0}}=2.77,\qquad
d_2=\frac{c}{4n_2f_0}=13.5\ \mu\mathrm{m}.
\end{equation}
This index lies between those of the film and the silicon. The outer thickness remains $d_1$, because the quarter-wave condition for one layer does not involve its neighbours.

For the index error, replace $n_2$ by $n_2(1+e)$ in \eqref{eq:Rqq}. Since $n_0n_2^2=n_1^2n_s$ at the design value, all indices cancel:
\begin{equation}
R_{qq}=\left[\frac{(1+e)^2-1}{(1+e)^2+1}\right]^2 .
\end{equation}
For $e=0.1$ this equals 0.00903, which is less than the $R_q=0.0426$ of the single film. Within this model, the pair still improves on the single film at the design frequency despite the error. With the two layers in the wrong order, \eqref{eq:wrong} gives $R_w=0.710$, compared with $R_b=0.300$ for bare silicon.